# Slater-Condon rules for a three-body operator, with a transcorrelated example: verification in Python

```python
"""Slater-Condon rules for a three-body operator L = sum_{i<j<k} l(i,j,k).

Result under test, for ordered determinants D (ket) and D' (bra):
  <D'|L|D> = phase * sum_K <A K || I K>,
I = orbitals only in D, A = orbitals only in D', K = subsets of the common
orbitals with 3-|I| members; the element is zero if |I| > 3.
<pqr||stu> = sum over permutations of stu of sign * <pqr|l|permuted stu>.
phase = (-1)**(positions of I in D + positions of A in D').
Spin orbital number = 2*(spatial number) + spin, spin 0 = a, 1 = b.
The example kernel is the three-body part of exp(-J) T exp(J) in one
dimension, J = sum_{i<j} u(x_i-x_j), u(x) = -a exp(-x^2/b^2), atomic units.
"""
from itertools import combinations, permutations
from math import comb, factorial, pi, sqrt
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy.special import eval_hermite

M = 8            # spin orbitals
N_SPATIAL = 4
U_DEPTH = 0.5    # a, dimensionless
U_RANGE = 1.0    # b, bohr


def parity(perm):
    inversions = sum(perm[i] > perm[j]
                     for i, j in combinations(range(len(perm)), 2))
    return -1 if inversions % 2 else 1


def antisymmetrize(l):
    return sum(parity(p) * np.transpose(l, (0, 1, 2) + tuple(3 + k for k in p))
               for p in permutations(range(3)))


def determinants(n):
    return list(combinations(range(M), n))


def rank(bra, ket):
    return len(set(ket) - set(bra))


def rule_terms(bra, ket, g):
    """Phase and the individual antisymmetrized integrals of the rule."""
    removed = tuple(sorted(set(ket) - set(bra)))
    added = tuple(sorted(set(bra) - set(ket)))
    common = sorted(set(ket) & set(bra))
    m = len(removed)
    exponent = sum(ket.index(i) for i in removed)
    exponent += sum(bra.index(a) for a in added)
    terms = {}
    if m <= 3:
        for K in combinations(common, 3 - m):
            terms[K] = g[added + K + removed + K]
    return (-1) ** exponent, terms


def rule_element(bra, ket, g):
    phase, terms = rule_terms(bra, ket, g)
    return phase * sum(terms.values())


def rule_matrix(n, g):
    dets = determinants(n)
    return np.array([[rule_element(b, k, g) for k in dets] for b in dets])


# ---------- explicit Fock-space matrices (Jordan-Wigner) ----------
def annihilators():
    lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    z = sp.csr_matrix(np.diag([1.0, -1.0]))
    one = sp.identity(2, format="csr")
    ops = []
    for p in range(M):
        op = sp.identity(1, format="csr")
        for site in range(M):
            factor = z if site < p else (lower if site == p else one)
            op = sp.kron(op, factor, format="csr")
        ops.append(op)
    return ops


a_ops = annihilators()
for p in range(M):
    for q in range(M):
        mixed = (a_ops[p] @ a_ops[q].T + a_ops[q].T @ a_ops[p]).toarray()
        assert np.array_equal(mixed, (p == q) * np.eye(2 ** M))
        same = (a_ops[p] @ a_ops[q] + a_ops[q] @ a_ops[p]).toarray()
        assert not same.any()


def fock_index(det):
    return sum(1 << (M - 1 - p) for p in det)


def triple_annihilators(n):
    """Matrices of a_u a_t a_s from the n-electron to the (n-3)-electron space."""
    cols = [fock_index(d) for d in determinants(n)]
    rows = [fock_index(d) for d in determinants(n - 3)]
    out = np.zeros((M, M, M, len(rows), len(cols)))
    for s in range(M):
        first = a_ops[s][:, cols]
        for t in range(M):
            second = a_ops[t] @ first
            for u in range(M):
                out[s, t, u] = (a_ops[u] @ second).toarray()[rows]
    return out


def fock_matrix(l, triples):
    """(1/6) sum <pqr|l|stu> a+_p a+_q a+_r a_u a_t a_s with raw integrals."""
    nr, nc = triples.shape[3:]
    right = l.reshape(M**3, M**3) @ triples.reshape(M**3, nr * nc)
    left = triples.reshape(M**3 * nr, nc)
    return left.T @ right.reshape(M**3 * nr, nc) / 6


# ---------- random complex non-Hermitian kernel ----------
rng = np.random.default_rng(7)
raw = rng.normal(size=(M,) * 6) + 1j * rng.normal(size=(M,) * 6)
l_random = sum(np.transpose(raw, p + tuple(3 + k for k in p))
               for p in permutations(range(3))) / 6
g_random = antisymmetrize(l_random)
triples = {n: triple_annihilators(n) for n in (3, 4, 5)}
fock_random = {n: fock_matrix(l_random, triples[n]) for n in (3, 4, 5)}
rule_random = {n: rule_matrix(n, g_random) for n in (3, 4, 5)}

print("Random complex kernel, 8 spin orbitals: rules against Fock matrices")
for n in (3, 4, 5):
    error = np.abs(fock_random[n] - rule_random[n]).max()
    assert error < 1e-10
    print(f"N={n}: {comb(M, n)} determinants, max deviation {error:.1e}")
hermiticity_gap = np.abs(fock_random[4] - fock_random[4].conj().T).max()
assert hermiticity_gap > 1.0
print(f"N=4: max |L - L^dagger| = {hermiticity_gap:.2f} (non-Hermitian)")

dets4 = determinants(4)
ranks = np.array([[rank(b, k) for k in dets4] for b in dets4])
phases = np.array([[rule_terms(b, k, g_random)[0] for k in dets4]
                   for b in dets4])
for m in range(5):
    chosen = ranks == m
    largest = np.abs(fock_random[4][chosen]).max()
    assert (largest > 0.1) if m <= 3 else (largest < 1e-12)
    print(f"N=4, {m} differences: {chosen.sum()} pairs, "
          f"{(phases[chosen] < 0).sum()} with phase -1, "
          f"max |element| {largest:.2e}")
no_phase_error = np.abs(fock_random[4] - phases * rule_random[4]).max()
assert no_phase_error > 0.1
print(f"N=4: max deviation if the phase is omitted {no_phase_error:.2f}")

# First-quantized road: antisymmetric tensors, l applied to particle triples.
tensors = np.zeros((M,) * 4 + (len(dets4),))
for column, det in enumerate(dets4):
    for p in permutations(range(4)):
        tensors[tuple(det[k] for k in p) + (column,)] = (
            parity(p) / sqrt(factorial(4)))
applied = np.zeros(tensors.shape, dtype=complex)
for particles in combinations(range(4), 3):
    part = np.tensordot(l_random, tensors, axes=((3, 4, 5), particles))
    applied += np.moveaxis(part, (0, 1, 2), particles)
first_quantized = (tensors.reshape(M**4, -1).T @ applied.reshape(M**4, -1))
first_error = np.abs(first_quantized - rule_random[4]).max()
assert first_error < 1e-10
print(f"N=4: max deviation from first quantization {first_error:.1e}")

# The kernel l = 1 must count the electron triples.
eye = np.eye(M)
g_unit = antisymmetrize(np.einsum("ps,qt,ru->pqrstu", eye, eye, eye))
for n in (3, 4, 5):
    size = comb(M, n)
    assert np.allclose(rule_matrix(n, g_unit), comb(n, 3) * np.eye(size))

# ---------- transcorrelated kernel, checked symbolically ----------
xs = sy.symbols("x1:4", real=True)
depth, width = sy.Rational(1, 2), sy.Integer(1)


def u_sym(i, j):
    return -depth * sy.exp(-(xs[i] - xs[j])**2 / width**2)


trial = (1 + xs[0] * xs[1]**2 + xs[2]) * sy.exp(-sum(x**2 for x in xs) / 3)


def kinetic(f):
    return -sum(sy.diff(f, x, 2) for x in xs) / 2


def added_by(J):
    return sy.exp(-J) * kinetic(sy.exp(J) * trial) - kinetic(trial)


pair_list = list(combinations(range(3), 2))
three_body = added_by(sum(u_sym(i, j) for i, j in pair_list))
three_body -= sum(added_by(u_sym(i, j)) for i, j in pair_list)
point = dict(zip(xs, (sy.Rational(3, 10), sy.Rational(-2, 5),
                      sy.Rational(9, 10))))


def u_slope(x):
    return 2 * U_DEPTH * x / U_RANGE**2 * np.exp(-x**2 / U_RANGE**2)


def kernel(x1, x2, x3):
    return -(u_slope(x1 - x2) * u_slope(x1 - x3)
             + u_slope(x2 - x1) * u_slope(x2 - x3)
             + u_slope(x3 - x1) * u_slope(x3 - x2))


from_definition = float((three_body / trial).subs(point).evalf(30))
from_kernel = kernel(0.3, -0.4, 0.9)
assert abs(from_kernel) > 1e-3
assert abs(from_definition - from_kernel) < 1e-12


# ---------- integrals over harmonic-oscillator orbitals (omega = 1) ----------
def orbitals(x):
    return np.array([eval_hermite(n, x) * np.exp(-x**2 / 2)
                     / sqrt(2**n * factorial(n) * sqrt(pi))
                     for n in range(N_SPATIAL)])


def spatial_integrals(half_width, points):
    x = np.linspace(-half_width, half_width, points)
    h = x[1] - x[0]
    phi = orbitals(x)
    density = np.einsum("px,sx->psx", phi, phi)
    field = h * np.einsum("xy,psy->psx", u_slope(x[:, None] - x), density)
    total = 0
    for centre in range(3):
        factors = [density if k == centre else field for k in range(3)]
        total = total - h * np.einsum("psx,qtx,rux->pqrstu", *factors)
    return total


l_space = spatial_integrals(8.0, 81)
d = np.eye(2)
l_spin = np.einsum("pqrstu,ad,be,cf->paqbrcsdteuf", l_space, d, d, d,
                   optimize=True).reshape((M,) * 6)
g_tc = antisymmetrize(l_spin)
fock_tc = fock_matrix(l_spin, triples[4])
assert np.abs(fock_tc - rule_matrix(4, g_tc)).max() < 1e-12

# Direct quadrature over three coordinates for three spin-a electrons.
x = np.linspace(-7, 7, 57)
h = x[1] - x[0]
phi = orbitals(x)
kernel_grid = kernel(x[:, None, None], x[None, :, None], x[None, None, :])
spatial_sets = list(combinations(range(N_SPATIAL), 3))
waves = [sum(parity(p) * np.einsum("x,y,z->xyz", *(phi[s[k]] for k in p))
             for p in permutations(range(3))) / sqrt(6) for s in spatial_sets]
quadrature_error = 0.0
for b, wave_b in zip(spatial_sets, waves):
    for k, wave_k in zip(spatial_sets, waves):
        direct = h**3 * np.sum(wave_b * kernel_grid * wave_k)
        ruled = rule_element(tuple(2 * i for i in b),
                             tuple(2 * i for i in k), g_tc)
        quadrature_error = max(quadrature_error, abs(direct - ruled))
assert quadrature_error < 1e-10

print("Transcorrelated example: 4 electrons, harmonic well, omega = 1 a.u.")
print(f"u(x) = -a exp(-x^2/b^2): a = {U_DEPTH}, b = {U_RANGE} bohr")
print(f"l(0.3,-0.4,0.9 bohr): definition {from_definition:.8f} hartree")
print(f"l(0.3,-0.4,0.9 bohr): kernel     {from_kernel:.8f} hartree")
print(f"3D quadrature, 3 spin-a electrons: max dev. "
      f"{quadrature_error:.1e} hartree")


# ---------- worked matrix elements ----------
def name(det):
    return "".join(f"{p // 2}{'ab'[p % 2]}" for p in det)


def spin_expansion(bra3, ket3):
    """Spin-allowed spatial integrals in <bra3||ket3>, with their signs."""
    out = []
    for p in permutations(range(3)):
        moved = [ket3[k] for k in p]
        if all(b % 2 == k % 2 for b, k in zip(bra3, moved)):
            left = tuple(b // 2 for b in bra3)
            right = tuple(k // 2 for k in moved)
            out.append((parity(p), left, right, l_space[left + right]))
    return out


reference = (0, 1, 2, 3)
cases = [("diagonal", reference), ("single", (1, 2, 3, 4)),
         ("double", (0, 1, 4, 5)), ("triple", (1, 4, 6, 7))]
print("Terms: signed spatial integrals <pqr|l|stu>, all in hartree")
for m, (label, bra) in enumerate(cases):
    assert rank(bra, reference) == m
    phase, terms = rule_terms(bra, reference, g_tc)
    removed = tuple(sorted(set(reference) - set(bra)))
    added = tuple(sorted(set(bra) - set(reference)))
    print(f"{label}: {name(reference)} -> {name(bra)}, phase {phase:+d}, "
          f"{len(terms)} term(s)")
    for K, value in terms.items():
        pieces = spin_expansion(added + K, removed + K)
        assert abs(sum(s * v for s, _, _, v in pieces) - value) < 1e-13
        text = " ".join(
            f"{'+' if s > 0 else '-'}<{''.join(map(str, left))}|"
            f"{''.join(map(str, right))}>({v:.6f})"
            for s, left, right, v in pieces)
        print(f"  K={name(K) or 'none'}: {text} = {value:.6f}")
    by_rule = phase * sum(terms.values())
    by_fock = fock_tc[dets4.index(bra), dets4.index(reference)]
    assert abs(by_rule - by_fock) < 1e-12 and abs(by_rule) > 1e-7
    print(f"  element: rule {by_rule:.6f}, Fock matrix {by_fock:.6f} hartree")
quadruple = fock_tc[dets4.index((4, 5, 6, 7)), dets4.index(reference)]
assert abs(quadruple) < 1e-13
print(f"quadruple: {name(reference)} -> {name((4, 5, 6, 7))}, "
      f"Fock matrix {abs(quadruple):.1e} hartree")
print("Integrals summed for N=10 and 0,1,2,3 differences: "
      + ", ".join(str(len(list(combinations(range(10 - m), 3 - m))))
                  for m in range(4)))
print("checks complete")
```

Output:

```
Random complex kernel, 8 spin orbitals: rules against Fock matrices
N=3: 56 determinants, max deviation 9.0e-16
N=4: 70 determinants, max deviation 1.8e-15
N=5: 56 determinants, max deviation 3.7e-15
N=4: max |L - L^dagger| = 11.56 (non-Hermitian)
N=4, 0 differences: 70 pairs, 0 with phase -1, max |element| 5.88e+00
N=4, 1 differences: 1120 pairs, 448 with phase -1, max |element| 6.28e+00
N=4, 2 differences: 2520 pairs, 1008 with phase -1, max |element| 6.62e+00
N=4, 3 differences: 1120 pairs, 480 with phase -1, max |element| 3.87e+00
N=4, 4 differences: 70 pairs, 0 with phase -1, max |element| 0.00e+00
N=4: max deviation if the phase is omitted 11.08
N=4: max deviation from first quantization 3.0e-15
Transcorrelated example: 4 electrons, harmonic well, omega = 1 a.u.
u(x) = -a exp(-x^2/b^2): a = 0.5, b = 1.0 bohr
l(0.3,-0.4,0.9 bohr): definition -0.02376675 hartree
l(0.3,-0.4,0.9 bohr): kernel     -0.02376675 hartree
3D quadrature, 3 spin-a electrons: max dev. 8.3e-17 hartree
Terms: signed spatial integrals <pqr|l|stu>, all in hartree
diagonal: 0a0b1a1b -> 0a0b1a1b, phase +1, 4 term(s)
  K=0a0b1a: +<001|001>(-0.027621) -<001|100>(-0.019335) = -0.008286
  K=0a0b1b: +<001|001>(-0.027621) -<001|010>(-0.019335) = -0.008286
  K=0a1a1b: +<011|011>(-0.010703) -<011|101>(-0.019335) = 0.008632
  K=0b1a1b: +<011|011>(-0.010703) -<011|110>(-0.019335) = 0.008632
  element: rule 0.000691, Fock matrix 0.000691 hartree
single: 0a0b1a1b -> 0b1a1b2a, phase -1, 3 term(s)
  K=0b1a: +<201|001>(0.011963) -<201|100>(-0.011963) = 0.023926
  K=0b1b: +<201|001>(0.011963) -<201|010>(-0.000000) = 0.011963
  K=1a1b: +<211|011>(-0.004517) -<211|101>(-0.011414) = 0.006897
  element: rule -0.042786, Fock matrix -0.042786 hartree
double: 0a0b1a1b -> 0a0b2a2b, phase +1, 2 term(s)
  K=0a: +<220|110>(-0.005718) -<220|011>(0.000388) = -0.006107
  K=0b: +<220|110>(-0.005718) -<220|101>(0.000388) = -0.006107
  element: rule -0.012214, Fock matrix -0.012214 hartree
triple: 0a0b1a1b -> 0b2a3a3b, phase -1, 1 term(s)
  K=none: +<233|011>(0.005147) -<233|101>(-0.002274) = 0.007421
  element: rule -0.007421, Fock matrix -0.007421 hartree
quadruple: 0a0b1a1b -> 2a2b3a3b, Fock matrix 0.0e+00 hartree
Integrals summed for N=10 and 0,1,2,3 differences: 120, 36, 8, 1
checks complete
```
